**Nonparabolic Fermi energy of In0.53Ga0.47As at 5e18 cm^-3**

The program compares the zero-temperature Fermi energy of a parabolic band, \(x=\hbar^2k_F^2/(2m)\), with that of the band \(E(1+\alpha E)=x\). Here \(k_F\) is the Fermi wavenumber, \(m\) the edge mass, \(E_g\) the gap and \(\alpha=(1-m/m_0)^2/E_g\). The output gives 0.260 eV and 0.207 eV, a lowering of 53 meV. The program asserts that \(\alpha\) agrees with the small-\(k\) eigenvalue of the two-band matrix, and that both Fermi energies agree with state-by-state filling of a periodic box. It also asserts the density of states against a box count, the Fermi velocity against a finite difference, and the low-temperature expansion against the full Fermi–Dirac integral. Further assertions cover the state count in a 10 nm film, the exchange integral, and the two-band and spin-orbit-split dispersions, which both round to 0.21 eV. At 300 K the nonparabolic chemical potential is 0.202 eV, and in a hard-wall 10 nm film at the same mean density the zero-temperature level rises to 0.279 eV. The material parameters are rough typical values.

## Program and output

```python
"""
Result under test: for n = 5e18 cm^-3 electrons in bulk In0.53Ga0.47As the
zero-temperature Fermi energy above the band edge is about 0.26 eV for a
parabolic band and about 0.21 eV for the band E(1 + alpha E) = x, where
x = hbar^2 k^2 / (2 m) and alpha = (1 - m/m0)^2 / Eg.
m: band-edge mass, m0: free-electron mass, Eg: gap, k: wavenumber.
Internal units: eV and nm. Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

FREE = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/(2 m0), eV nm^2
KT = sc.k * 300.0 / sc.e                         # thermal energy, eV

density_cm3 = 5e18
density = density_cm3 * 1e-21                    # nm^-3
mass, gap, spin_orbit = 0.041, 0.74, 0.33        # m0, eV, eV
L_offset, L_mass = 0.46, 0.29                    # eV, m0 per L valley
eps_r, mobility = 13.9, 3000.0                   # relative, cm^2/Vs


def alpha_of(m, eg):
    return (1 - m)**2 / eg


def energy(x, a):
    """Positive root of E(1 + a E) = x; also valid for a = 0."""
    return 2 * x / (1 + np.sqrt(1 + 4 * a * x))


def two_band(k):
    """Upper eigenvalue of the two-band k.p matrix with free-electron term."""
    k = np.atleast_1d(np.asarray(k, dtype=float))
    P = np.sqrt((FREE / mass - FREE) * gap)
    H = np.zeros((k.size, 2, 2))
    H[:, 0, 1] = H[:, 1, 0] = P * k
    H[:, 1, 1] = -gap
    return np.linalg.eigvalsh(H)[:, -1] + FREE * k**2


def three_level(k):
    """Conduction level coupled to light-hole and split-off levels."""
    weight = 2 / (3 * gap) + 1 / (3 * (gap + spin_orbit))
    P = np.sqrt((FREE / mass - FREE) / weight)
    a, b = np.sqrt(2 / 3) * P * k, np.sqrt(1 / 3) * P * k
    H = np.array([[0, a, b], [a, -gap, 0], [b, 0, -gap - spin_orbit]])
    return np.linalg.eigvalsh(H)[-1] + FREE * k**2


alpha = alpha_of(mass, gap)
kF = (3 * np.pi**2 * density)**(1 / 3)
x_F = FREE * kF**2 / mass
E_F = energy(x_F, alpha)
assert round(x_F, 2) == 0.26 and round(E_F, 2) == 0.21

# Nonparabolicity coefficient from the small-k eigenvalue; the next term of
# the series contributes about 0.25 per cent at this x.
x_small = 1e-3
E_small = two_band(np.sqrt(x_small * mass / FREE))[0]
alpha_numeric = (x_small - E_small) / x_small**2
assert abs(alpha_numeric / alpha - 1) < 0.005

# Fill the states of a periodic cube one by one. Tolerances cover the
# discrete shells and, for the k.p energies, terms beyond second order.
side = 300.0
idx = np.arange(-28, 29)
n2 = (idx[:, None, None]**2 + idx[None, :, None]**2
      + idx[None, None, :]**2).ravel()
k_box = 2 * np.pi / side * np.sqrt(n2)
pairs = int(round(density * side**3 / 2))
E_box = np.sort(two_band(k_box))
box_np = E_box[pairs - 1]
box_par = np.sort(FREE * k_box**2 / mass)[pairs - 1]
assert abs(box_par / x_F - 1) < 0.005
assert abs(box_np / E_F - 1) < 0.01


def dos(E, a):
    """Density of states, both spins, per eV per nm^3."""
    return ((mass / FREE)**1.5 / (2 * np.pi**2)
            * np.sqrt(E * (1 + a * E)) * (1 + 2 * a * E))


half_formula = quad(dos, 0, E_F / 2, args=(alpha,))[0]
half_count = 2 * np.count_nonzero(E_box < E_F / 2) / side**3
assert abs(half_formula / half_count - 1) < 0.015
assert abs(quad(dos, 0, E_F, args=(alpha,))[0] / density - 1) < 1e-6
dos_ratio = dos(E_F, alpha) / dos(E_F, 0.0)

# Fermi velocity and momentum mass, tested by finite differences.
mass_F = mass * (1 + 2 * alpha * E_F)
dk = 1e-4
slope = (energy(FREE * (kF + dk)**2 / mass, alpha)
         - energy(FREE * (kF - dk)**2 / mass, alpha)) / (2 * dk)
assert abs(slope / (2 * FREE * kF / mass_F) - 1) < 1e-6
v_par = sc.hbar * kF * 1e9 / (mass * sc.m_e) * 100       # cm/s
v_np = sc.hbar * kF * 1e9 / (mass_F * sc.m_e) * 100


# Chemical potential at 300 K from the Fermi-Dirac integral over k.
def density_at(mu, a):
    def integrand(k):
        return k**2 * expit((mu - energy(FREE * k**2 / mass, a)) / KT)
    return quad(integrand, 0, 2.0, points=[kF], limit=200)[0] / np.pi**2


mu_par = brentq(lambda mu: density_at(mu, 0.0) - density, 0.0, 0.5)
mu_np = brentq(lambda mu: density_at(mu, alpha) - density, 0.0, 0.5)
log_slope = ((1 + 2 * alpha * E_F) / (2 * E_F * (1 + alpha * E_F))
             + 2 * alpha / (1 + 2 * alpha * E_F))
mu_expansion = E_F - np.pi**2 / 6 * KT**2 * log_slope
assert abs(mu_expansion - mu_np) < 3e-4   # eV, size of the next terms

# Electrons in the four L valleys at this chemical potential.
n_L = 4 / np.pi**2 * quad(
    lambda k: k**2 * expit((mu_np - L_offset - FREE * k**2 / L_mass) / KT),
    0, 4.0, limit=200)[0]
L_fraction = n_L / density


# Hard-wall film: largest occupied total wavenumber K.
def film_K(thickness):
    kz = np.arange(1, 400) * np.pi / thickness

    def excess(K):
        return (np.sum(np.clip(K**2 - kz**2, 0, None)) / (2 * np.pi)
                - density * thickness)
    return brentq(excess, 0.0, 3.0)


film = {}
for thickness in (10.0, 100.0):
    x_film = FREE * film_K(thickness)**2 / mass
    film[thickness] = (x_film, energy(x_film, alpha))
plane = 600.0
ip = np.arange(-65, 66)
kp2 = (2 * np.pi / plane)**2 * (ip[:, None]**2 + ip[None, :]**2).ravel()
K2 = np.sort(np.concatenate(
    [kp2 + (j * np.pi / 10.0)**2 for j in (1, 2, 3)]))
film_pairs = int(round(density * 10.0 * plane**2 / 2))
assert abs(K2[film_pairs - 1] / film_K(10.0)**2 - 1) < 0.01


# Unscreened exchange: magnitude in units of e^2 kF/(4 pi^2 eps0 eps_r),
# with the wavenumber given as a fraction of kF.
def exchange(s):
    def integrand(q):
        return q * np.log(abs((s + q) / (s - q))) / s
    if s < 1:
        return (quad(integrand, 0, s, limit=200)[0]
                + quad(integrand, s, 1, limit=200)[0])
    return quad(integrand, 0, 1, limit=200)[0]


assert abs(exchange(0.01) - exchange(1.0) - 1) < 1e-3
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9         # eV nm
exchange_width = coulomb * kF / (np.pi * eps_r)
broadening = sc.hbar / (mass_F * sc.m_e * mobility * 1e-4)  # eV

# More complete dispersions at the same Fermi wavenumber.
E_two, E_three = two_band(kF)[0], three_level(kF)
assert round(E_two, 2) == 0.21 and round(E_three, 2) == 0.21

# Sensitivity to the edge mass, and InP at the same density.
mass_alt = 0.043
x_alt = FREE * kF**2 / mass_alt
E_alt = energy(x_alt, alpha_of(mass_alt, gap))
mass_InP, gap_InP = 0.08, 1.34
alpha_InP = alpha_of(mass_InP, gap_InP)
x_InP = FREE * kF**2 / mass_InP
E_InP = energy(x_InP, alpha_InP)
assert (x_InP - E_InP) / x_InP < (x_F - E_F) / x_F

print(f"Electron density: {density_cm3:.1e} cm^-3")
print(f"Edge mass (rough input): {mass:.3f} m0")
print(f"Gap (rough input): {gap:.2f} eV")
print(f"hbar^2/(2 m0): {FREE:.5f} eV nm^2")
print(f"Fermi wavenumber: {kF:.4f} nm^-1")
print(f"Parabolic Fermi energy x: {x_F:.4f} eV")
print(f"alpha: {alpha:.4f} eV^-1")
print(f"alpha from small-k eigenvalue: {alpha_numeric:.4f} eV^-1")
print(f"alpha times x: {alpha * x_F:.4f}")
print(f"sqrt(1 + 4 alpha x): {np.sqrt(1 + 4 * alpha * x_F):.4f}")
print(f"Nonparabolic Fermi energy: {E_F:.4f} eV")
print(f"Lowering: {1000 * (x_F - E_F):.1f} meV")
print(f"Relative lowering: {100 * (1 - E_F / x_F):.1f} %")
print(f"Truncated series x - alpha x^2: {x_F - alpha * x_F**2:.4f} eV")
print(f"Box filling, parabolic: {box_par:.4f} eV")
print(f"Box filling, two-band matrix: {box_np:.4f} eV")
print(f"DOS ratio to parabolic at E_F: {dos_ratio:.3f}")
print(f"Momentum mass at E_F: {mass_F:.4f} m0")
print(f"Fermi velocity, parabolic: {v_par:.3e} cm/s")
print(f"Fermi velocity, nonparabolic: {v_np:.3e} cm/s")
print(f"Full two-band energy at kF: {E_two:.4f} eV")
print(f"Spin-orbit splitting (rough input): {spin_orbit:.2f} eV")
print(f"Three-level Kane energy at kF: {E_three:.4f} eV")
print(f"Thermal energy at 300 K: {KT:.5f} eV")
print(f"Chemical potential 300 K, parabolic: {mu_par:.4f} eV")
print(f"Chemical potential 300 K, nonparabolic: {mu_np:.4f} eV")
print(f"Same from low-temperature expansion: {mu_expansion:.4f} eV")
print(f"L-valley offset (rough input): {L_offset:.2f} eV")
print(f"L mass per valley (rough input): {L_mass:.2f} m0")
print(f"Electron fraction in L valleys, 300 K: {L_fraction:.1e}")
for thickness, (x_film, E_film) in film.items():
    print(f"Film {thickness:.0f} nm, parabolic: {x_film:.4f} eV")
    print(f"Film {thickness:.0f} nm, nonparabolic: {E_film:.4f} eV")
print(f"Relative permittivity (rough input): {eps_r:.1f}")
print(f"Unscreened exchange width: {1000 * exchange_width:.1f} meV")
print(f"Mobility (rough input): {mobility:.0f} cm^2/Vs")
print(f"hbar/(momentum relaxation time): {1000 * broadening:.1f} meV")
print(f"Alternative edge mass: {mass_alt:.3f} m0")
print(f"Alternative mass, parabolic: {x_alt:.4f} eV")
print(f"Alternative mass, nonparabolic: {E_alt:.4f} eV")
print(f"InP edge mass (rough input): {mass_InP:.2f} m0")
print(f"InP gap (rough input): {gap_InP:.2f} eV")
print(f"InP alpha: {alpha_InP:.4f} eV^-1")
print(f"InP parabolic Fermi energy: {x_InP:.4f} eV")
print(f"InP nonparabolic Fermi energy: {E_InP:.4f} eV")
print(f"InP relative lowering: {100 * (1 - E_InP / x_InP):.1f} %")
print("checks complete")
```

Running it gives:

```
Electron density: 5.0e+18 cm^-3
Edge mass (rough input): 0.041 m0
Gap (rough input): 0.74 eV
hbar^2/(2 m0): 0.03810 eV nm^2
Fermi wavenumber: 0.5290 nm^-1
Parabolic Fermi energy x: 0.2601 eV
alpha: 1.2428 eV^-1
alpha from small-k eigenvalue: 1.2396 eV^-1
alpha times x: 0.3232
sqrt(1 + 4 alpha x): 1.5142
Nonparabolic Fermi energy: 0.2069 eV
Lowering: 53.2 meV
Relative lowering: 20.5 %
Truncated series x - alpha x^2: 0.1760 eV
Box filling, parabolic: 0.2601 eV
Box filling, two-band matrix: 0.2076 eV
DOS ratio to parabolic at E_F: 1.698
Momentum mass at E_F: 0.0621 m0
Fermi velocity, parabolic: 1.494e+08 cm/s
Fermi velocity, nonparabolic: 9.865e+07 cm/s
Full two-band energy at kF: 0.2076 eV
Spin-orbit splitting (rough input): 0.33 eV
Three-level Kane energy at kF: 0.2106 eV
Thermal energy at 300 K: 0.02585 eV
Chemical potential 300 K, parabolic: 0.2579 eV
Chemical potential 300 K, nonparabolic: 0.2018 eV
Same from low-temperature expansion: 0.2019 eV
L-valley offset (rough input): 0.46 eV
L mass per valley (rough input): 0.29 m0
Electron fraction in L valleys, 300 K: 1.4e-04
Film 10 nm, parabolic: 0.3753 eV
Film 10 nm, nonparabolic: 0.2787 eV
Film 100 nm, parabolic: 0.2680 eV
Film 100 nm, nonparabolic: 0.2121 eV
Relative permittivity (rough input): 13.9
Unscreened exchange width: 17.4 meV
Mobility (rough input): 3000 cm^2/Vs
hbar/(momentum relaxation time): 6.2 meV
Alternative edge mass: 0.043 m0
Alternative mass, parabolic: 0.2480 eV
Alternative mass, nonparabolic: 0.1990 eV
InP edge mass (rough input): 0.08 m0
InP gap (rough input): 1.34 eV
InP alpha: 0.6316 eV^-1
InP parabolic Fermi energy: 0.1333 eV
InP nonparabolic Fermi energy: 0.1236 eV
InP relative lowering: 7.2 %
checks complete
```
